# Depth straggle of implanted ions without energy-loss fluctuations: a program that tests the result

```python
"""
RESULT UNDER TEST: ions with one common path length R, but random elastic
deflections, stop over a finite spread of depths z, with
  Var z = int_0^R G^2 [ m2 <mu^2> + (kappa2/3)(1-<mu^2>) ] ds .
s: path travelled; mu: direction cosine to the beam axis z;
kappa_l: collision rate per length times average of 1-P_l(cos psi);
psi: laboratory deflection; m2 = 2 kappa1 - 2 kappa2/3;
G(s): expected further progress along the direction held at s.
Example: 20 keV hydrogen in amorphous silicon. Units: nm and eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid, solve_ivp

# ---------- inputs ----------
E0 = 20000.0          # initial energy, eV
E_STOP = 50.0         # energy at which tracking ends, eV
E_TABLE = 10.0        # lowest tabulated energy, eV
DENSITY = 50.0        # atoms per nm^3
K_EL = 0.6            # electronic stopping = K_EL*sqrt(E), eV/nm
Z1, Z2 = 1, 14
mass_ratio = const.m_p / (28.0855 * const.atomic_mass)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9      # nm
a_screen = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)
eps_per_eV = a_screen / (Z1 * Z2 * coulomb * (1 + mass_ratio))
max_transfer = 4 * mass_ratio / (1 + mass_ratio)**2

AMP = np.array([0.18175, 0.50986, 0.28022, 0.028171])
DEC = np.array([3.1998, 0.94229, 0.4029, 0.20162])


def screening(x):
    return sum(a * np.exp(-d * x) for a, d in zip(AMP, DEC))


def tan2_half_angle(eps, b):
    """tan^2(theta/2), theta = centre-of-mass angle, b in screening lengths."""
    low, high = np.full_like(b, 1e-7), b + 20.0
    for _ in range(65):
        mid = 0.5 * (low + high)
        positive = mid - screening(mid) / eps - b * b / mid > 0
        high = np.where(positive, mid, high)
        low = np.where(positive, low, mid)
    x0 = (0.5 * (low + high))[:, None]
    n = 200
    u = np.cos((np.arange(n) + 0.5) * np.pi / (2 * n))[None, :]
    g = 1 - u * screening(x0 / u) / (x0 * eps) - (b[:, None] * u / x0)**2
    integral = np.pi / (2 * n) * np.sqrt((1 - u * u) / g).sum(axis=1)
    return 1 / np.tan(b / x0[:, 0] * integral)**2


def trajectory_angle(eps, b):
    """Same angle from Newton's equation (mass 2, energy 1, speed 1)."""
    def rhs(t, y):
        r = np.hypot(y[0], y[1])
        slope = -np.sum(AMP * DEC * np.exp(-DEC * r))
        force = (screening(r) / r**2 - slope / r) / eps
        return [y[2], y[3], force * y[0] / r / 2, force * y[1] / r / 2]
    sol = solve_ivp(rhs, (0, 180), [-80, b, 1, 0], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    return np.arctan2(sol.y[3, -1], sol.y[2, -1])


angle_error = 0.0
for eps, b in [(10, 0.05), (10, 3.0), (1, 1.0), (0.05, 2.0)]:
    direct = trajectory_angle(eps, b)
    quad = 2 * np.arctan(np.sqrt(tan2_half_angle(eps, np.array([b]))[0]))
    angle_error = max(angle_error, abs(quad / direct - 1))
assert angle_error < 2e-3

# ---------- collision tables ----------
ln_energy = np.linspace(np.log(E_TABLE), np.log(E0), 60)
ln_area = np.linspace(np.log(1e-9), 0.0, 240)   # ln (b/b_max)^2


def lab_cosine(tan2):
    c = (1 - tan2) / (1 + tan2)
    return (mass_ratio + c) / np.sqrt(1 + 2*mass_ratio*c + mass_ratio**2)


def build_table(free_path):
    b_max = 1 / np.sqrt(np.pi * DENSITY * free_path)
    b = b_max / a_screen * np.exp(ln_area / 2)
    ln_tan2 = np.array([np.log(tan2_half_angle(eps_per_eV * np.exp(le), b))
                        for le in ln_energy])
    t = np.exp(ln_tan2)
    c, area = lab_cosine(t), np.exp(ln_area)

    def rate(f):
        return trapezoid(f * area, ln_area, axis=1) / free_path
    return dict(free_path=free_path, b_max=b_max, ln_tan2=ln_tan2,
                k1=rate(1 - c), k2=rate(1.5 * (1 - c * c)),
                loss=rate(max_transfer * t / (1 + t)))


def at_energy(table, key, le):
    return np.exp(np.interp(le, ln_energy, np.log(table[key])))


def moments(table, k_el=K_EL, e_stop=E_STOP):
    """Depth moments for a common path length, by quadrature."""
    le = np.linspace(np.log(E0), np.log(e_stop), 6000)
    e = np.exp(le)
    s_nuc = e * at_energy(table, "loss", le)
    stop = k_el * np.sqrt(e) + s_nuc
    path = cumulative_trapezoid(e / stop, -le, initial=0)
    k1, k2 = at_energy(table, "k1", le), at_energy(table, "k2", le)
    big1 = cumulative_trapezoid(k1, path, initial=0)
    big2 = cumulative_trapezoid(k2, path, initial=0)
    done = cumulative_trapezoid(np.exp(-big1), path, initial=0)
    onward = np.exp(big1) * (done[-1] - done)
    mu2 = (1 + 2 * np.exp(-big2)) / 3
    ux2 = (1 - mu2) / 2
    m2 = 2 * k1 - 2 * k2 / 3
    along = onward**2 * m2 * mu2
    across = onward**2 * k2 / 3 * (1 - mu2)
    var = trapezoid(along + across, path)
    var_x = trapezoid(onward**2 * (m2*ux2 + k2/3*(1 - ux2)), path)
    var_direct = 2 * trapezoid(mu2 * onward, path) - onward[0]**2
    built = cumulative_trapezoid(along + across, path, initial=0) / var
    return dict(R=path[-1], mean=onward[0], sd=np.sqrt(var),
                sd_x=np.sqrt(var_x), sd_direct=np.sqrt(var_direct),
                share_along=trapezoid(along, path) / var,
                half_energy=np.interp(0.5, built, e),
                half_path=np.interp(0.5, built, path),
                final_mu=np.exp(-big1[-1]), path=path, le=le,
                nuclear_share=trapezoid(s_nuc, path) / (E0 - e_stop))


table = build_table(DENSITY**(-1 / 3))
theory = moments(table)
assert abs(theory["sd"] / theory["sd_direct"] - 1) < 2e-3

# ---------- weak-scattering limit, from the double path integral ----------
g, a, m, R, s, q = sp.symbols("g a m R s q", positive=True)
k1s, k2s = g * a, g * (3 * a - sp.Rational(3, 2) * m)


def short_exp(x):
    return 1 - x + x**2 / 2


z2 = 2 * sp.integrate(sp.integrate(sp.expand(
    short_exp(k1s*(s - q)) * (1 + 2*short_exp(k2s*q)) / 3), (q, 0, s)),
    (s, 0, R))
z1 = sp.integrate(sp.expand(short_exp(k1s * s)), (s, 0, R))
weak = sp.expand(z2 - z1**2)
assert sp.simplify(weak.coeff(g, 0)) == 0
assert sp.simplify(weak.coeff(g, 1) - m * R**3 / 3) == 0
assert sp.simplify(weak.coeff(g, 2).subs(m, 0) - a**2 * R**4 / 6) == 0

# ---------- Monte Carlo ----------
energy_v0 = 0.5 * const.m_p * (const.alpha * const.c)**2 / const.e
bohr_straggle = 4 * np.pi * Z1**2 * Z2 * coulomb**2 * DENSITY  # eV^2/nm


def electronic_straggle(e):
    chi = e / energy_v0 / Z2
    return bohr_straggle * (1.36 * np.sqrt(chi) - 0.016 * chi**1.5) / 2


def collide(e, rng):
    """Random impact parameter; returns tan^2(theta/2)."""
    fe = (np.log(np.maximum(e, E_TABLE)) - ln_energy[0])
    fe = np.clip(fe / (ln_energy[1] - ln_energy[0]), 0, 58.999999)
    fb = (np.log(1 - rng.random(e.size)) - ln_area[0])
    fb = np.clip(fb / (ln_area[1] - ln_area[0]), 0, 238.999999)
    i, j = fe.astype(int), fb.astype(int)
    fe, fb = fe - i, fb - j
    flat, k = table["ln_tan2"].ravel(), i * 240 + j
    return np.exp((1 - fe) * ((1 - fb) * flat[k] + fb * flat[k + 1])
                  + fe * ((1 - fb) * flat[k + 240] + fb * flat[k + 241]))


def simulate(deflect, fluctuate, n, seed):
    """Returns rows: path, lateral x, depth z, flag for crossing z=0."""
    rng = np.random.default_rng(seed)
    length, x, z, out = (np.zeros(n) for _ in range(4))
    e = np.full(n, E0)
    u, v, w = np.full(n, 1e-7), np.zeros(n), np.ones(n)
    finished = []
    while e.size:
        d = rng.exponential(table["free_path"], e.size)
        if fluctuate:
            mean = K_EL * np.sqrt(e) * d - (K_EL * d)**2 / 4
            var = electronic_straggle(e) * d
            e = e - rng.gamma(mean**2 / var, var / mean)
        else:
            d = np.minimum(d, theory["R"] - length)
        length, x, z = length + d, x + u * d, z + w * d
        out = np.maximum(out, z < 0)
        if not fluctuate:
            e = np.exp(np.interp(length, theory["path"], theory["le"]))
        t = collide(e, rng)
        if fluctuate:
            e = e * (1 - max_transfer * t / (1 + t))
            stop = e <= E_STOP
        else:
            stop = length >= theory["R"] - 1e-9
        if deflect:
            c = lab_cosine(t)
            sn = np.sqrt(np.maximum(1 - c * c, 0))
            phi = 2 * np.pi * rng.random(e.size)
            cp, sq = sn * np.cos(phi), sn * np.sin(phi)
            den = np.sqrt(u * u + v * v) + 1e-300
            u, v, w = (u * c + (u * w * cp - v * sq) / den,
                       v * c + (v * w * cp + u * sq) / den,
                       w * c - den * cp)
            norm = np.sqrt(u * u + v * v + w * w)
            u, v, w = u / norm, v / norm, w / norm
        if stop.any():
            finished.append(np.array([length, x, z, out])[:, stop])
            live = ~stop
            length, x, z, out, e, u, v, w = (
                arr[live] for arr in (length, x, z, out, e, u, v, w))
    return np.concatenate(finished, axis=1)


def sd_error(values):
    """Standard error of a sample standard deviation."""
    dev = values - values.mean()
    var = np.mean(dev**2)
    return np.sqrt((np.mean(dev**4) - var**2) / values.size / var) / 2


N_IONS = 6000
same_path = simulate(True, False, N_IONS, 1)
straight = simulate(False, True, N_IONS, 2)
full = simulate(True, True, N_IONS, 3)
depth, lateral = same_path[2], same_path[1]
mean_error = depth.std() / np.sqrt(N_IONS)
# four standard errors, plus 0.5 nm for table interpolation
assert abs(depth.mean() - theory["mean"]) < 4 * mean_error + 0.5
assert abs(depth.std() - theory["sd"]) < 4 * sd_error(depth) + 0.5
assert abs(lateral.std() - theory["sd_x"]) < 4 * sd_error(lateral) + 0.5
assert depth.std() > straight[2].std()
skew = np.mean((depth - depth.mean())**3) / depth.std()**3
kept = full[2][full[3] == 0]

# ---------- sensitivity to inputs and cutoffs ----------
wide = moments(build_table(table["free_path"] / 2.25))
deep = moments(table, e_stop=E_TABLE)
stiff = moments(table, k_el=1.1 * K_EL)
cell = (8 / DENSITY)**(1 / 3)
channel = np.degrees(np.sqrt(2 * Z1 * Z2 * coulomb / (E0 * cell)))


def show(label, value, unit="", digits=1):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Initial energy", E0 / 1000, "keV")
show("Tracking ends at", E_STOP, "eV", 0)
show("Atomic density", DENSITY, "nm^-3", 0)
show("Electronic stopping coefficient", K_EL, "eV^0.5/nm")
show("Electronic stopping at 20 keV", K_EL * np.sqrt(E0), "eV/nm")
show("Screening length", a_screen, "nm", 4)
show("Mean free path between collisions", table["free_path"], "nm", 3)
show("Largest impact parameter", table["b_max"], "nm", 3)
show("Largest fractional energy transfer", max_transfer, "", 3)
show("Worst relative angle error vs trajectory", angle_error*1e6, "ppm", 2)
for energy in (20000, 5000, 1000):
    show(f"Transport mean free path at {energy} eV",
         1 / at_energy(table, "k1", np.log(energy)), "nm")
show("Elastic share of mean energy loss", 100*theory["nuclear_share"], "%")
print("-- identical path lengths, formulas --")
show("Common path length", theory["R"], "nm")
show("Mean depth", theory["mean"], "nm")
show("Depth straggle, collision-sum formula", theory["sd"], "nm", 2)
show("Depth straggle, direct second moment", theory["sd_direct"], "nm", 2)
show("Lateral straggle, one axis", theory["sd_x"], "nm")
show("Variance share of m2 term", 100 * theory["share_along"], "%")
show("Half of variance arisen by energy", theory["half_energy"], "eV", 0)
show("Half of variance arisen by path", theory["half_path"], "nm")
show("Mean direction cosine at end", theory["final_mu"], "", 4)
print("-- identical path lengths, Monte Carlo --")
show("Number of ions", N_IONS, "", 0)
show("Mean depth", depth.mean(), "nm")
show("Standard error of mean depth", mean_error, "nm")
show("Depth straggle", depth.std(), "nm")
show("Standard error of depth straggle", sd_error(depth), "nm")
show("Lateral straggle, one axis", lateral.std(), "nm")
show("Depth skewness", skew, "", 2)
show("10th percentile of depth", np.percentile(depth, 10), "nm")
show("90th percentile of depth", np.percentile(depth, 90), "nm")
print("-- energy-loss fluctuations restored, Monte Carlo --")
show("Straight tracks: mean depth", straight[2].mean(), "nm")
show("Straight tracks: depth straggle", straight[2].std(), "nm")
show("Deflected tracks: path-length spread", full[0].std(), "nm")
show("Deflected tracks: mean depth", full[2].mean(), "nm")
show("Deflected tracks: depth straggle", full[2].std(), "nm")
show("Standard error of that straggle", sd_error(full[2]), "nm")
show("Ions that cross the surface plane", 100 * full[3].mean(), "%")
show("Mean depth without those ions", kept.mean(), "nm")
show("Depth straggle without those ions", kept.std(), "nm")
print("-- sensitivity of the identical-path result --")
show("Straggle shift, impact cutoff x1.5", wide["sd"]-theory["sd"], "nm", 3)
show("Mean shift, impact cutoff x1.5", wide["mean"]-theory["mean"], "nm", 3)
show("Straggle shift, end at 10 eV", deep["sd"] - theory["sd"], "nm", 3)
show("Mean shift, end at 10 eV", deep["mean"] - theory["mean"], "nm", 3)
show("Path shift, end at 10 eV", deep["R"] - theory["R"], "nm")
show("Mean depth, electronic stopping +10%", stiff["mean"], "nm")
show("Straggle, electronic stopping +10%", stiff["sd"], "nm")
show("Lindhard high-energy channeling angle (rough here), <100> crystal", channel, "degrees")
print("success")
```

Printed output:

```
Initial energy: 20.0 keV
Tracking ends at: 50 eV
Atomic density: 50 nm^-3
Electronic stopping coefficient: 0.6 eV^0.5/nm
Electronic stopping at 20 keV: 84.9 eV/nm
Screening length: 0.0165 nm
Mean free path between collisions: 0.271 nm
Largest impact parameter: 0.153 nm
Largest fractional energy transfer: 0.134
Worst relative angle error vs trajectory: 0.00 ppm
Transport mean free path at 20000 eV: 2121.8 nm
Transport mean free path at 5000 eV: 245.3 nm
Transport mean free path at 1000 eV: 29.8 nm
Elastic share of mean energy loss: 3.1 %
-- identical path lengths, formulas --
Common path length: 420.4 nm
Mean depth: 266.5 nm
Depth straggle, collision-sum formula: 71.23 nm
Depth straggle, direct second moment: 71.23 nm
Lateral straggle, one axis: 89.9 nm
Variance share of m2 term: 58.5 %
Half of variance arisen by energy: 6945 eV
Half of variance arisen by path: 190.9 nm
Mean direction cosine at end: 0.0000
-- identical path lengths, Monte Carlo --
Number of ions: 6000
Mean depth: 265.7 nm
Standard error of mean depth: 0.9 nm
Depth straggle: 71.4 nm
Standard error of depth straggle: 1.2 nm
Lateral straggle, one axis: 90.4 nm
Depth skewness: -1.59
10th percentile of depth: 177.2 nm
90th percentile of depth: 339.5 nm
-- energy-loss fluctuations restored, Monte Carlo --
Straight tracks: mean depth: 420.0 nm
Straight tracks: depth straggle: 21.2 nm
Deflected tracks: path-length spread: 20.8 nm
Deflected tracks: mean depth: 269.1 nm
Deflected tracks: depth straggle: 71.6 nm
Standard error of that straggle: 1.0 nm
Ions that cross the surface plane: 0.8 %
Mean depth without those ions: 271.5 nm
Depth straggle without those ions: 66.4 nm
-- sensitivity of the identical-path result --
Straggle shift, impact cutoff x1.5: -0.004 nm
Mean shift, impact cutoff x1.5: -0.005 nm
Straggle shift, end at 10 eV: 0.059 nm
Mean shift, end at 10 eV: 0.000 nm
Path shift, end at 10 eV: 8.7 nm
Mean depth, electronic stopping +10%: 248.6 nm
Straggle, electronic stopping +10%: 64.3 nm
Lindhard high-energy channeling angle (rough here), <100> crystal: 3.5 degrees
success
```
